**Hubbard dimer: correlation energy at fixed density and its radius of convergence in $U$**

For two electrons on two sites with hopping $t$, on-site interaction $U$, potential difference $\Delta v$ and density $\rho=(n_1-n_2)/2$, the correlation energy $E_c=F-T_s-E_{Hx}$, with $F=E+\Delta v\rho$, is $-U^2(1-\rho^2)^{5/2}/(16t)+U^3\rho^2(1-\rho^2)^3/(32t^2)+O(U^4)$. At $\rho=0$ it is $2t[1-\sqrt{1+(U/4t)^2}]$, with square-root branch points at $U=\pm4it$ and radius of convergence $4t$. The program asserts that the $3\times3$ singlet matrix reproduces the Fock-space spectrum, that density inversion agrees with a constrained search, and that Taylor coefficients of $F$ and $\Delta v$ from 40-digit inversion at four densities match the formulas, as do the Kohn–Sham matrix elements and the extra single-excitation term at fixed potential. For $\rho=0$ it asserts that an exact rational Rayleigh–Schrödinger recursion to order 202 yields the binomial coefficients, that the discriminant is $16t^4(U^2+16t^2)$, that the matrix is defective at $U=4it$ with square-root splitting, and that a loop round that point swaps the two even levels while a loop at $|U|=3.9t$ does not. The output, in units of $t$, shows that at $\rho=0.5$ and $U=t$ second order exceeds the exact $E_c=-0.026871\,t$ in magnitude by 13.3 % and third order by 1.0 %. It also gives an extrapolated radius of $3.99985\,t$ and partial sums that converge quickly at $U=2t$, slowly at $4t$, and diverge at $5t$.

## Program and output

```python
# Two-electron Hubbard dimer, energies in units of the hopping t (t = 1):
#   H = -t sum_s (c1s^+ c2s + h.c.) + U W - dv*rho_op, W = sum_i n_iup n_idn,
#   rho_op = (n1 - n2)/2, rho = <rho_op>, F = E + dv*rho, Ec = F - Ts - EHx.
# Under test: at fixed rho, Ts = -2t sqrt(1-rho^2), EHx = U(1+rho^2)/2,
#   Ec = -U^2 (1-rho^2)^(5/2)/(16t) + U^3 rho^2 (1-rho^2)^3/(32 t^2) + O(U^4);
# at rho = 0, Ec = 2t[1 - sqrt(1+(U/4t)^2)], with square-root branch points at
# U = +-4it, so that its power series in U has radius of convergence 4t.
import numpy as np, mpmath as mp, sympy as sp
from fractions import Fraction as Fr
from scipy.optimize import brentq, minimize_scalar
mp.mp.dps = 40
r2 = np.sqrt(2.0)

def singlet(U, dv):  # basis |20>, |11>, |02>
    return np.array([[U - dv, -r2, 0], [-r2, 0, -r2], [0, -r2, U + dv]])

def density(U, dv):
    c = np.linalg.eigh(singlet(U, dv))[1][:, 0]
    return c[0]**2 - c[2]**2

# Full Fock space (modes 1up, 1dn, 2up, 2dn) against the singlet matrix
low, Z, I2 = np.array([[0., 1], [0, 0]]), np.diag([1., -1]), np.eye(2)
def mode(j):
    M = np.eye(1)
    for k in range(4):
        M = np.kron(M, Z if k < j else low if k == j else I2)
    return M
c = [mode(j) for j in range(4)]
n = [x.T @ x for x in c]
keep = np.where(np.isclose(np.diag(sum(n)), 2))[0]
hop = c[0].T @ c[2] + c[1].T @ c[3]
Sp = c[0].T @ c[1] + c[2].T @ c[3]
Sz = (n[0] - n[1] + n[2] - n[3]) / 2
S2 = (Sp.T @ Sp + Sz @ Sz + Sz)[np.ix_(keep, keep)]
rop = (n[0] + n[1] - n[2] - n[3]) / 2
for U, dv in [(1, .7), (8, 0), (20, 3), (-3, 1)]:
    H = -(hop + hop.T) + U * (n[0] @ n[1] + n[2] @ n[3]) - dv * rop
    e, v = np.linalg.eigh(H[np.ix_(keep, keep)])
    ref = np.sort(np.r_[np.linalg.eigvalsh(singlet(U, dv)), 0, 0, 0])
    assert np.allclose(e, ref, atol=1e-12) and e[0] < 0 and e[1] - e[0] > 1e-3
    assert abs(v[:, 0] @ S2 @ v[:, 0]) < 1e-12
    assert abs(v[:, 0] @ rop[np.ix_(keep, keep)] @ v[:, 0] - density(U, dv)) < 1e-12

def ground_mp(U, dv):  # energy, density, response d rho / d dv
    s = -mp.sqrt(2)
    E, Q = mp.eigsy(mp.matrix([[U - dv, s, 0], [s, 0, s], [0, s, U + dv]]))
    g = min(range(3), key=lambda k: E[k])
    me = lambda k: Q[0, k] * Q[0, g] - Q[2, k] * Q[2, g]
    return E[g], me(g), 2 * sum(me(k)**2 / (E[k] - E[g]) for k in range(3) if k != g)

def invert(U, rho):  # F and dv at fixed density
    dv = mp.mpf(brentq(lambda d: density(float(U), d) - float(rho), -50, 60, xtol=1e-13))
    for _ in range(3):
        E, r, chi = ground_mp(U, dv)
        dv -= (r - rho) / chi
    E, r, chi = ground_mp(U, dv)
    assert abs(r - rho) < 1e-30 and chi > 0
    return E + dv * rho, dv

def levy(U, rho):  # minimum of <T + U W> over singlets of density rho >= 0
    smax = np.sqrt((1 - rho) / 2)
    f = lambda s: U * (rho + 2 * s * s) - 2 * r2 * np.sqrt(max(1 - rho - 2 * s * s, 0)) * (np.sqrt(rho + s * s) + s)
    g = np.linspace(-smax, smax, 401)
    i = int(np.argmin([f(s) for s in g]))
    return minimize_scalar(f, bounds=(g[max(i - 1, 0)], g[min(i + 1, 400)]), method='bounded',
                           options={'xatol': 1e-12}).fun
for U, rho in [(1, .5), (2, .5), (5, 0.), (3, .8)]:
    assert abs(levy(U, rho) - float(invert(mp.mpf(U), mp.mpf(rho))[0])) < 1e-10

h, js = mp.mpf(1) / 50, list(range(-5, 6))
Vm = mp.matrix([[j**k for k in range(11)] for j in js])
def taylor(vals):  # Taylor coefficients from interpolation at U = j*h
    x = mp.lu_solve(Vm, mp.matrix(vals))
    return [float(x[k] / h**k) for k in range(4)]

e2 = lambda r: -(1 - r * r)**2.5 / 16
e3 = lambda r: r * r * (1 - r * r)**3 / 32
W4 = np.diag([1., 0, 0, 1])
R4 = np.diag([1., 0, 0, -1])
for rho in [0.0, -0.25, 0.75, 0.5]:
    data = [invert(j * h, mp.mpf(rho)) for j in js]
    Fc, dc = taylor([d[0] for d in data]), taylor([d[1] for d in data])
    q = 1 - rho**2
    om = 2 / np.sqrt(q)
    assert np.allclose(Fc, [-2 * np.sqrt(q), (1 + rho**2) / 2, e2(rho), e3(rho)], rtol=0, atol=1e-10)
    assert np.allclose(dc[:3], [rho * om, rho, 5 * rho * q**1.5 / 16], rtol=0, atol=1e-10)
    dvs = dc[0]
    chi_fd = (density(0, dvs + 1e-5) - density(0, dvs - 1e-5)) / 2e-5
    assert abs(chi_fd - q**1.5 / 2) < 1e-8
    eps, orb = np.linalg.eigh(np.array([[-dvs / 2, -1], [-1, dvs / 2]]))
    p, u = np.abs(orb[:, 0]), orb[:, 1] * np.sign(orb[0, 1])
    k0, kD, kS = np.kron(p, p), np.kron(u, u), (np.kron(p, u) + np.kron(u, p)) / r2
    V1 = W4 - dc[1] * R4
    K, WS, RS = kD @ W4 @ k0, kS @ W4 @ k0, kS @ R4 @ k0
    shift = kD @ V1 @ kD - k0 @ V1 @ k0
    assert abs(eps[1] - eps[0] - om) < 1e-9 and abs(K - q / 2) < 1e-9
    assert abs(RS - np.sqrt(q / 2)) < 1e-9 and abs(WS - rho * np.sqrt(q / 2)) < 1e-9
    assert abs(kS @ V1 @ k0) < 1e-9 and abs(kD @ R4 @ k0) < 1e-12
    assert abs(shift - 2 * rho**2) < 1e-9
    Efix = taylor([ground_mp(j * h, data[5][1])[0] for j in js])
    assert abs(Efix[2] - (e2(rho) - q * rho**2 / (2 * om))) < 1e-10

print(f"asymmetric example: rho = {rho}, n1 = {1+rho}, n2 = {1-rho}")
print(f"a^2 = {p[0]**2:.6f}, b^2 = {p[1]**2:.6f} (dimensionless)")
print(f"KS gap omega = {eps[1]-eps[0]:.6f} t, dv_s = {dvs:.6f} t, chi_s = {chi_fd:.6f} 1/t")
print(f"Ts = {Fc[0]:.6f} t, EHx/U = {Fc[1]:.6f}")
print(f"K = <D|W|0> = {K:.6f}, <S|W|0> = {WS:.6f}, <S|rho|0> = {RS:.6f}")
print(f"<D|V1|D> - <0|V1|0> = {shift:.6f}; d1 = {dc[1]:.6f}, d2 = {dc[2]:.6f} 1/t")
print(f"U^2 coefficient: numerical {Fc[2]:.8f}, formula {e2(rho):.8f} 1/t")
print(f"U^3 coefficient: numerical {Fc[3]:.8f}, formula {e3(rho):.8f} 1/t^2")
print(f"U^2 coefficient of E at fixed dv = {Efix[2]:.8f} 1/t, singles part {Efix[2]-Fc[2]:.8f} 1/t")

def ec_exact(U, rho):
    F, dv = invert(mp.mpf(U), mp.mpf(rho))
    return float(F + 2 * mp.sqrt(1 - mp.mpf(rho)**2) - U * (1 + rho**2) / 2), float(F), float(dv)
for U in (1, 2):
    ec, F, dv = ec_exact(U, rho)
    a2, a3 = e2(rho) * U**2, e2(rho) * U**2 + e3(rho) * U**3
    assert abs(a3 - ec) < abs(a2 - ec)
    print(f"U = {U} t: dv = {dv:.6f} t, F = {F:.6f} t, Ec exact = {ec:.6f} t")
    print(f"  Ec 2nd = {a2:.6f} t ({100*(a2/ec-1):+.2f} %), 2nd+3rd = {a3:.6f} t ({100*(a3/ec-1):+.2f} %)")

# Symmetric case: closed form against inversion, both signs of U
for U in (-3, 1, 2, 4, 5, 12):
    ec, F, dv = ec_exact(U, 0)
    assert abs(dv) < 1e-25 and abs(ec - 2 * (1 - np.sqrt(1 + U * U / 16))) < 1e-12

# Exact Rayleigh-Schroedinger recursion in the two-particle site basis
hf = Fr(1, 2)
st = [([hf, hf, hf, hf], -2), ([hf, -hf, hf, -hf], 0), ([hf, hf, -hf, -hf], 0), ([hf, -hf, -hf, hf], 2)]
h1 = np.array([[0., -1], [-1, 0]])
for vec, en in st:
    x = np.array(vec, float)
    assert np.allclose((np.kron(h1, I2) + np.kron(I2, h1)) @ x, en * x)
dot = lambda x, y: sum(a * b for a, b in zip(x, y))
NM, psi, En = 202, [st[0][0]], [Fr(-2)]
for m in range(1, NM + 1):
    w = [psi[-1][0], 0, 0, psi[-1][3]]
    En.append(dot(psi[0], w))
    for k in range(1, m + 1):
        if En[k] != 0:
            w = [w[i] - En[k] * psi[m - k][i] for i in range(4)]
    amp = [dot(vec, w) / (-2 - en) for vec, en in st[1:]]
    psi.append([sum(amp[s] * st[s + 1][0][i] for s in range(3)) for i in range(4)])
assert En[1] == hf and all(En[m] == 0 for m in range(3, NM, 2))
for k in range(1, NM // 2 + 1):
    b = -2 * sp.binomial(sp.Rational(1, 2), k) / 16**k
    assert En[2 * k] == Fr(int(b.p), int(b.q))
print(f"symmetric: c2 = {En[2]} 1/t, c4 = {En[4]} 1/t^3, c6 = {En[6]} 1/t^5")
ratio = lambda k: abs(En[2 * k] / En[2 * k + 2])
Rest = float(100 * ratio(100) - 99 * ratio(99))**0.5  # removes the 1/k term, error O(1/k^2)
assert abs(Rest - 4) < 5e-4
for k in (1, 10, 100):
    print(f"sqrt|c_2k/c_2k+2| at k = {k}: {float(ratio(k))**0.5:.5f} t")
print(f"extrapolated radius = {Rest:.5f} t")
asym = float(abs(En[200]) * 4**200) * 100**1.5
assert abs(asym * np.sqrt(np.pi) - 1) < 1e-2
print(f"|term| k^1.5 at |U| = 4t, k = 100: {asym:.5f} t; 1/sqrt(pi) = {np.pi**-0.5:.5f}")
partial = lambda U, N: float(sum(En[m] * U**m for m in range(2, N + 1)))
for U in (2, 4, 5):
    ec = ec_exact(U, 0)[0]
    print(f"U = {U} t: Ec exact = {ec:.6f} t")
    for N in (2, 4, 10, 20, 40):
        print(f"  sum to U^{N} = {partial(U, N):.6f} t, error {partial(U, N)-ec:+.2e} t")
assert abs(partial(2, 40) - ec_exact(2, 0)[0]) < 1e-12
for N in (2, 20, 200):
    assert abs(partial(4, N) - ec_exact(4, 0)[0]) < float(abs(En[N + 2]) * 4**(N + 2))
assert abs(partial(5, 200)) > 1e10

# Branch points
Us, Es, ts = sp.symbols('U E t')
s2 = sp.sqrt(2) * ts
cp = sp.expand((Es * sp.eye(3) - sp.Matrix([[Us, -s2, 0], [-s2, 0, -s2], [0, -s2, Us]])).det())
assert sp.expand(cp - (Es - Us) * (Es**2 - Us * Es - 4 * ts**2)) == 0
disc = sp.factor(sp.discriminant(cp, Es))
assert sp.expand(disc - 16 * ts**4 * (Us**2 + 16 * ts**2)) == 0
roots = sp.solve(disc, Us)
assert set(roots) == {4 * sp.I * ts, -4 * sp.I * ts}
print(f"discriminant = {disc}, zeros U = {roots}")
assert cp.subs({Us: 4 * sp.I * ts, Es: 2 * sp.I * ts}).expand() == 0
assert sp.diff(cp, Es).subs({Us: 4 * sp.I * ts, Es: 2 * sp.I * ts}).expand() == 0
sv = np.linalg.svd(singlet(4j, 0) - 2j * np.eye(3), compute_uv=False)
assert sv[2] < 1e-12 and sv[1] > 0.5  # double eigenvalue, one eigenvector
print(f"singular values of H - 2it at U = 4it: {sv[0]:.4f}, {sv[1]:.4f}, {sv[2]:.1e} t")
for d in (1e-2, 1e-4):
    e = np.linalg.eigvals(singlet(4j + d, 0))
    e = e[np.argsort(abs(e - 2j))]
    assert abs(abs(e[0] - e[1]) / np.sqrt(8 * d) - 1) < d
    print(f"dU = {d:g} t: splitting = {abs(e[0]-e[1]):.6f} t, sqrt(8 t dU) = {np.sqrt(8*d):.6f} t")

def follow(path, E):
    for U in path:
        e = np.linalg.eigvals(singlet(complex(U), 0))
        E = e[np.argmin(abs(e - E))]
    return E
th = np.linspace(0, 2 * np.pi, 4001)
up = np.linspace(0, 3j, 600)
Em, Ep = follow(up, -2), follow(up, 2)
Eloop = follow(4j - 1j * np.exp(1j * th), Em)
assert abs(Eloop - Ep) < 1e-9 and abs(Em - Ep) > 2
E39 = follow(np.linspace(0, 3.9, 600), -2)
assert abs(follow(3.9 * np.exp(1j * th), E39) - E39) < 1e-9
print(f"U = 3it: E- = {Em:.5f} t, E+ = {Ep:.5f} t")
print(f"E- after loop of radius t round 4it = {Eloop:.5f} t")
print(f"loop |U| = 3.9 t returns E- = {E39.real:.6f} t unchanged")
print("finished without a failed check")
```

Printed output:

```
asymmetric example: rho = 0.5, n1 = 1.5, n2 = 0.5
a^2 = 0.750000, b^2 = 0.250000 (dimensionless)
KS gap omega = 2.309401 t, dv_s = 1.154701 t, chi_s = 0.324760 1/t
Ts = -1.732051 t, EHx/U = 0.625000
K = <D|W|0> = 0.375000, <S|W|0> = 0.306186, <S|rho|0> = 0.612372
<D|V1|D> - <0|V1|0> = 0.500000; d1 = 0.500000, d2 = 0.101487 1/t
U^2 coefficient: numerical -0.03044621, formula -0.03044621 1/t
U^3 coefficient: numerical 0.00329590, formula 0.00329590 1/t^2
U^2 coefficient of E at fixed dv = -0.07104115 1/t, singles part -0.04059494 1/t
U = 1 t: dv = 1.752571 t, F = -1.133922 t, Ec exact = -0.026871 t
  Ec 2nd = -0.030446 t (+13.30 %), 2nd+3rd = -0.027150 t (+1.04 %)
U = 2 t: dv = 2.512016 t, F = -0.575277 t, Ec exact = -0.093226 t
  Ec 2nd = -0.121785 t (+30.63 %), 2nd+3rd = -0.095418 t (+2.35 %)
symmetric: c2 = -1/16 1/t, c4 = 1/1024 1/t^3, c6 = -1/32768 1/t^5
sqrt|c_2k/c_2k+2| at k = 1: 8.00000 t
sqrt|c_2k/c_2k+2| at k = 10: 4.30422 t
sqrt|c_2k/c_2k+2| at k = 100: 4.03004 t
extrapolated radius = 3.99985 t
|term| k^1.5 at |U| = 4t, k = 100: 0.56632 t; 1/sqrt(pi) = 0.56419
U = 2 t: Ec exact = -0.236068 t
  sum to U^2 = -0.250000 t, error -1.39e-02 t
  sum to U^4 = -0.234375 t, error +1.69e-03 t
  sum to U^10 = -0.236076 t, error -8.38e-06 t
  sum to U^20 = -0.236068 t, error +3.13e-09 t
  sum to U^40 = -0.236068 t, error +1.11e-15 t
U = 4 t: Ec exact = -0.828427 t
  sum to U^2 = -1.000000 t, error -1.72e-01 t
  sum to U^4 = -0.750000 t, error +7.84e-02 t
  sum to U^10 = -0.851562 t, error -2.31e-02 t
  sum to U^20 = -0.819862 t, error +8.56e-03 t
  sum to U^40 = -0.825334 t, error +3.09e-03 t
U = 5 t: Ec exact = -1.201562 t
  sum to U^2 = -1.562500 t, error -3.61e-01 t
  sum to U^4 = -0.952148 t, error +2.49e-01 t
  sum to U^10 = -1.472641 t, error -2.71e-01 t
  sum to U^20 = -0.280843 t, error +9.21e-01 t
  sum to U^40 = 27.406325 t, error +2.86e+01 t
discriminant = 16*t**4*(U**2 + 16*t**2), zeros U = [-4*I*t, 4*I*t]
singular values of H - 2it at U = 4it: 4.0000, 2.0000, 1.6e-16 t
dU = 0.01 t: splitting = 0.282843 t, sqrt(8 t dU) = 0.282843 t
dU = 0.0001 t: splitting = 0.028284 t, sqrt(8 t dU) = 0.028284 t
U = 3it: E- = -1.32288+1.50000j t, E+ = 1.32288+1.50000j t
E- after loop of radius t round 4it = 1.32288+1.50000j t
loop |U| = 3.9 t returns E- = -0.843296 t unchanged
finished without a failed check
```
